**Space-time G0W0: product form of the polarizability, grid sizes and cost**

For a gapped closed-shell reference on $N$ sites, the elementwise products $P(r,r',\tau)=2G(r,r',\tau)G(r',r,-\tau)$ and $\Sigma^c(\tau)=-G(\tau)W^c(\tau)$, with $W^c=(1-vP)^{-1}v-v$, replace the quartic sum over occupied–empty pairs by cubic steps; $G$ is the imaginary-time Green's function, $v$ the bare interaction, $\Omega$ an RPA excitation energy and $R$ the ratio of the largest to the smallest decay exponent. The program asserts $G$, $P(\tau)$ and $P(i\omega)$ against a many-body Fock-space evaluation with complex orbitals, and that the wrong index order and a rotated basis both break the product. It asserts the Chebyshev error bound, the rank bound, a near-constant increase of the number of time points per decade of $R$, and a count that saturates for a gapped chain and grows for a uniform one. For a 24-site Hartree–Fock chain with Ohno interaction it asserts the static $P$ against finite differences, the limits on $\Omega$, and $W^c$, $\Sigma^c$ and the quasiparticle energies against the pole sum from diagonalization in pair space. The output shows 16, 25, 33 and 41 time points for $R=10$ to $10^4$, and a G0W0 gap of 7.505 eV that five time points reproduce level by level within 0.3 meV of the pole sum. Measured wall-time exponents are 3.73 for the pair sum and 2.60 for the $G$, $P$, Dyson and $\Sigma$ operations of one space-time point, without the transforms between time and frequency; they are asserted within wide windows and vary from run to run.

## Verification by program

```python
# Space-time G0W0. Result under test: for a gapped closed-shell reference on N grid points/sites
#   P(r,r',tau) = 2 G(r,r',tau) G(r',r,-tau),  Wc = (1-vP)^-1 v - v,  Sigma(tau) = -G(tau)*Wc(tau)
# (elementwise products) reproduce the pair-sum polarizability and the RPA pole-sum self-energy,
# with a number of time points growing only as log(R), so the cost falls from N^4 to N^3.
# Symbols: xi = orbital energy minus midgap mu, D = xi_a - xi_i, Om = RPA excitation energy,
# v = bare interaction, R = largest/smallest decay exponent, x = exponent in units of the gap.
import numpy as np, time
from scipy import constants as sc
from scipy.linalg import qr, eigh_tridiagonal
from numpy.polynomial.chebyshev import Chebyshev

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10          # eV angstrom
HA = sc.physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

def green(C, xi, no, tau):
    if tau > 0:
        return -(C[:, no:] * np.exp(-xi[no:] * tau)) @ C[:, no:].conj().T
    return (C[:, :no] * np.exp(-xi[:no] * tau)) @ C[:, :no].conj().T

def pol(C, xi, no, tau):
    return 2 * green(C, xi, no, tau) * green(C, xi, no, -tau).T

# ---- Fock-space definition, 4 sites, 2 spins, complex orbitals
Cc = np.linalg.qr(rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))[0]
xc = np.array([-2., -1., 1.5, 3.])
hc = (Cc * xc) @ Cc.conj().T
def annih(k):
    m = np.eye(1)
    for j in range(8):
        m = np.kron(m, np.diag([1., -1.]) if j < k else (np.array([[0., 1.], [0., 0.]]) if j == k else np.eye(2)))
    return m
c = [annih(k) for k in range(8)]
K = sum(hc[p, q] * (c[p + 4 * s].T @ c[q + 4 * s]) for p in range(4) for q in range(4) for s in range(2))
En, V = np.linalg.eigh(K); En = En - En[0]; g0 = V[:, 0]
nop = [c[p].T @ c[p] + c[p + 4].T @ c[p + 4] for p in range(4)]
amp = np.array([V[:, 1:].conj().T @ (n @ g0) for n in nop])
addp = np.array([V.conj().T @ (c[p].T @ g0) for p in range(4)])
t0, w0 = 0.4, 1.3
G_fock = -(addp.conj() * np.exp(-En * t0)) @ addp.T
P_fock = -(amp.conj() * np.exp(-En[1:] * t0)) @ amp.T
eG = abs(G_fock - green(Cc, xc, 2, t0)).max(); eP = abs(P_fock - pol(Cc, xc, 2, t0)).max()
wrong = abs(P_fock - 2 * green(Cc, xc, 2, t0) * green(Cc, xc, 2, -t0)).max()
Pw_fock = -(amp.conj() / (En[1:] - 1j * w0)) @ amp.T - (amp / (En[1:] + 1j * w0)) @ amp.conj().T
gx, gw = np.polynomial.legendre.leggauss(200)
Pw_quad = sum(10 * w * (np.exp(1j * w0 * t) * pol(Cc, xc, 2, t) + np.exp(-1j * w0 * t) * pol(Cc, xc, 2, -t))
              for t, w in zip(10 * (gx + 1), gw))
Bc = np.einsum('ri,ra->ria', Cc[:, :2].conj(), Cc[:, 2:]).reshape(4, 4)
Dc = (xc[None, 2:] - xc[:2, None]).ravel()
Pw_pair = -2 * ((Bc / (Dc - 1j * w0)) @ Bc.conj().T + (Bc.conj() / (Dc + 1j * w0)) @ Bc.T)
eW = max(abs(Pw_fock - Pw_quad).max(), abs(Pw_fock - Pw_pair).max())
assert eG < 1e-11 and eP < 1e-11 and eW < 1e-10 and wrong > 1e-3
print(f"Fock test tau={t0} 1/eV: |dG|={eG:.1e} |dP|={eP:.1e} wrong index order {wrong:.2e}")
print(f"Fock test omega={w0} eV: |dP(iw)|={eW:.1e} 1/eV")

# ---- time and frequency grids, in units of the smallest exponent
NX = 500
def pick(M, tol):
    _, Rm, p = qr(M, mode='economic', pivoting=True)
    d = abs(np.diag(Rm))
    return np.sort(p[:int(np.sum(d > tol * d[0]))])
def lor(x, w):
    return 2 * x[:, None] / (x[:, None] ** 2 + w[None, :] ** 2)
def time_grid(R, tol):
    x = np.geomspace(1, R, NX); t = np.geomspace(1e-3 / R, 60, 600)
    return x, t[pick(np.exp(-np.outer(x - 0.5, t)), tol)]
def freq_grid(R, tol):
    x = np.geomspace(1, R, NX); w = np.geomspace(1e-2, 30 * R, 600)
    return w[pick(lor(x, w) * (1 + w ** 2), tol)]
def fit_time(x, t, target):
    cf = np.linalg.lstsq(np.exp(-np.outer(x - 0.5, t)), target, rcond=None)[0]
    return cf * np.exp(0.5 * t)[:, None]
def fit_freq(x, w, target):
    cf = np.linalg.lstsq(lor(x, w) * (1 + w ** 2), target, rcond=None)[0]
    return cf * (1 + w ** 2)[:, None]

rho = 3 + 2 * np.sqrt(2); y = np.linspace(1, 2, 400)
for p in (4, 8):
    err = max(abs(Chebyshev.interpolate(lambda s: np.exp(-s * t), p, domain=[1, 2])(y) - np.exp(-y * t)).max()
              for t in np.geomspace(1e-2, 100, 80))
    bound = 4 * rho ** -p / (rho - 1)
    assert err < bound
    print(f"Chebyshev degree {p}: max error {err:.2e}, bound {bound:.2e} (rho={rho:.4f})")
tol = 1e-8; counts = []
pdeg = int(np.ceil(np.log(4 / ((rho - 1) * tol)) / np.log(rho)))
for R in (1e1, 1e2, 1e3, 1e4):
    x, t = time_grid(R, tol); wt = np.r_[0, np.geomspace(1e-2, 30 * R, 40)]
    xf = np.geomspace(1, R, 1777)
    err = abs(np.exp(-np.outer(xf, t)) @ fit_time(x, t, lor(x, wt)) - lor(xf, wt)).max()
    kb = (pdeg + 1) * int(np.ceil(np.log2(2 * R - 1)))
    assert err < 4 * tol * np.sqrt(NX) and len(t) <= kb
    counts.append(len(t))
    print(f"R={R:.0f} tol={tol:.0e}: N_tau={len(t)}, rank bound {kb}, transform error {err:.1e}")
inc = np.diff(counts)
assert inc.min() > 0 and inc.max() - inc.min() <= 3

def chain(N, ta, tb):
    return eigh_tridiagonal(np.zeros(N), -np.where(np.arange(N - 1) % 2 == 0, ta, tb))
res = {}
for name, tb in (("gapped 3/2 eV", 2.), ("uniform 3/3 eV", 3.)):
    res[name] = []
    for N in (40, 160, 640):
        e = chain(N, 3., tb)[0]; R = (e[-1] - e[0]) / (e[N // 2] - e[N // 2 - 1])
        res[name].append(len(time_grid(R, tol)[1]))
        print(f"tight-binding {name} N={N}: R={R:.2f}, N_tau={res[name][-1]}")
assert np.ptp(res["gapped 3/2 eV"]) <= 1 and np.diff(res["uniform 3/3 eV"]).min() >= 3

# ---- worked example: Hartree-Fock reference of the interacting chain
N, no, t1, t2, t3, U, a = 24, 12, 3., 2., 0.5, 10., 1.5
def ohno(n):
    d = a * abs(np.arange(n)[:, None] - np.arange(n)[None, :])
    return U / np.sqrt(1 + (U * d / E2) ** 2)
v = ohno(N)
h = np.diag(-np.where(np.arange(N - 1) % 2 == 0, t1, t2), 1) + np.diag(-t3 * np.ones(N - 2), 2)
h = h + h.T
assert np.linalg.eigvalsh(v).min() > 0
Dm = np.eye(N)
for it in range(3000):
    F = h - 0.5 * Dm * v + np.diag(v @ (np.diag(Dm) - 1) + 0.5 * U)
    eps, C = np.linalg.eigh(F); Dn = 2 * C[:, :no] @ C[:, :no].T
    dd = abs(Dn - Dm).max(); Dm = Dm + 0.3 * (Dn - Dm)
    if dd < 1e-11: break
assert dd < 1e-11
mu = 0.5 * (eps[no - 1] + eps[no]); xi = eps - mu; gap = xi[no] - xi[no - 1]
print(f"model: N={N}, t1={t1} t2={t2} t3={t3} U={U} eV, spacing {a} A, e^2={E2:.4f} eV A")
print(f"HF: HOMO {eps[no-1]:.4f} LUMO {eps[no]:.4f} gap {gap:.4f} mu {mu:.4f} eV")
Co, Cv = C[:, :no], C[:, no:]
Mom = (Co @ Co.T) * ((Cv * xi[no:]) @ Cv.T) - ((Co * xi[:no]) @ Co.T) * (Cv @ Cv.T)
Dmax = xi[-1] - xi[0]; lam = np.linalg.eigvals(v @ Mom).real.max()
Om_bound = np.sqrt(Dmax ** 2 + 4 * lam); R = (abs(xi).max() + Om_bound) / gap

# reference road: Casida diagonalization in pair space
B = np.einsum('ri,ra->ria', Co, Cv).reshape(N, -1); D = (xi[None, no:] - xi[:no, None]).ravel()
BD = B * np.sqrt(D)
Om2, Z = np.linalg.eigh(np.diag(D ** 2) + 4 * BD.T @ v @ BD); Om = np.sqrt(Om2)
ws = v @ BD @ Z * np.sqrt(2 / Om)
assert abs(BD @ BD.T - Mom).max() < 1e-11 and gap <= Om[0] and Om[-1] <= Om_bound
print(f"D_max {Dmax:.4f} eV, max|xi| {abs(xi).max():.4f} eV, lambda_max(vM) {lam:.3f} eV^2, pairs {len(D)}")
print(f"RPA Om_min {Om[0]:.4f} Om_max {Om[-1]:.4f} bound {Om_bound:.4f} eV, R={R:.3f}")
def sig_ref(n, z):
    m2 = (np.einsum('r,rm,rs->ms', C[:, n], C, ws)) ** 2
    return np.sum(m2 / (z - xi[:, None] - np.sign(xi)[:, None] * Om[None, :]))
def solve_qp(f, n):
    E = xi[n]
    for _ in range(40): E = xi[n] + f(n, E)
    return E
E_ref = [solve_qp(sig_ref, n) for n in (no - 1, no)]

def space_time(tol):
    x, t = time_grid(R, tol); w = freq_grid(R, tol)
    Gp = np.array([green(C, xi, no, s / gap) for s in t]); Gm = np.array([green(C, xi, no, -s / gap) for s in t])
    Pt = 2 * Gp * Gm.transpose(0, 2, 1)
    Pw = np.einsum('jk,jrs->krs', fit_time(x, t, lor(x, np.r_[0, w])), Pt) / gap
    Ww = np.array([np.linalg.solve(np.eye(N) - v @ P, v @ P @ v) for P in Pw[1:]])
    Wt = gap * np.einsum('kj,krs->jrs', fit_freq(x, w, np.exp(-np.outer(x, t))), Ww)
    Sp = np.einsum('rn,jrs,sn->nj', C, -Gp * Wt, C); Sm = np.einsum('rn,jrs,sn->nj', C, -Gm * Wt, C)
    def sig(n, z):
        cf = fit_time(x, t, np.c_[1 / (x - z / gap), 1 / (x + z / gap)])
        return (Sp[n] @ cf[:, 0] + Sm[n] @ cf[:, 1]) / gap
    return t, w, Pw, Ww, Wt, sig
errs = []
for tl in (1e-3, 1e-5, 1e-7, 1e-11):
    t, w, Pw, Ww, Wt, sig = space_time(tl)
    E_st = [solve_qp(sig, n) for n in (no - 1, no)]
    errs.append(max(abs(np.array(E_st) - E_ref)))
    print(f"tol={tl:.0e}: N_tau={len(t)} N_omega={len(w)} max QP error {errs[-1]:.1e} eV")
assert errs[-1] < 1e-5 and errs[-1] < errs[0]
fd = np.zeros((N, N)); dV = 1e-4
for r in range(N):
    for s in (1, -1):
        Fp = F.copy(); Fp[r, r] += s * dV
        fd[:, r] += s * 2 * np.sum(np.linalg.eigh(Fp)[1][:, :no] ** 2, axis=1) / (2 * dV)
e0 = abs(fd - Pw[0]).max()
ePw = max(abs(P + 4 * (B * (D / (D ** 2 + (gap * o) ** 2))) @ B.T).max() for P, o in zip(Pw[1:], w))
eWw = max(abs(W + (ws * (2 * Om / (Om2 + (gap * o) ** 2))) @ ws.T).max() for W, o in zip(Ww, w))
eWt = max(abs(W + (ws * np.exp(-Om * s / gap)) @ ws.T).max() for W, s in zip(Wt, t))
eS = max(abs(sig(n, 5j) - sig_ref(n, 5j)) for n in range(N))
assert e0 < 1e-7 and ePw < 1e-7 and eWw < 1e-6 and eWt < 1e-4 and eS < 1e-5
print(f"tau range {t[0]/gap:.2e}..{t[-1]/gap:.3f} 1/eV, omega range {w[0]*gap:.3f}..{w[-1]*gap:.0f} eV")
print(f"static P(12,12): space-time {Pw[0][11,11]:.6f}, finite difference {fd[11,11]:.6f} 1/eV")
print(f"max errors: P(0) {e0:.1e}, P(iw) {ePw:.1e} 1/eV; Wc(iw) {eWw:.1e} eV; Wc(tau) {eWt:.1e} eV^2")
sh = sig(no - 1, 5j)
print(f"Sigma_HOMO(5i eV) = {sh.real:.5f} {sh.imag:+.5f}i eV; max error over states {eS:.1e} eV")
for nm, n, E, Er in zip(("HOMO", "LUMO"), (no - 1, no), E_st, E_ref):
    Zf = 1 / (1 - (sig(n, E + 1e-2) - sig(n, E - 1e-2)) / 2e-2)
    assert abs(E) < 1.5 * gap and 0 < Zf < 1
    print(f"{nm}: Sigma_c {E-xi[n]:+.5f} eV, Z {Zf:.4f}, QP {E+mu:.5f} eV, pole sum {Er+mu:.5f} eV")
qg = E_st[1] - E_st[0]
print(f"G0W0 gap {qg:.5f} eV = {qg/HA:.6f} hartree; change from HF {qg-gap:+.5f} eV")
Q = np.linalg.qr(rng.normal(size=(N, N)))[0]
Pr = Q.T @ pol(C, xi, no, 0.1) @ Q
bad = np.linalg.norm(Pr - pol(Q.T @ C, xi, no, 0.1)) / np.linalg.norm(Pr)
assert bad > 0.1
print(f"rotated basis: relative error of the elementwise product {bad:.2f}")

# ---- measured wall time per grid point
# full_point serves for timing only: it puts P(tau) into the Dyson solve, which belongs at imaginary
# frequency, and leaves out the transforms between time and frequency
def pair_sum(Cn, e, m, tau):
    P = np.zeros((len(e), len(e)))
    for i in range(m):
        Bi = Cn[:, m:] * Cn[:, i:i + 1]
        P -= (Bi * (2 * np.exp(-(e[m:] - e[i]) * tau))) @ Bi.T
    return P
def full_point(Cn, e, m, vn, tau):
    Gp = green(Cn, e, m, tau); P = 2 * Gp * green(Cn, e, m, -tau).T
    W = np.linalg.solve(np.eye(len(e)) - vn @ P, vn) - vn
    return np.sum(Cn * ((-Gp * W) @ Cn), axis=0)
def best(f, rep):
    b = np.inf
    for _ in range(rep):
        s = time.perf_counter(); f(); b = min(b, time.perf_counter() - s)
    return b
n4, n3, T4, T3 = (140, 220, 340), (250, 500, 1000), [], []
for n, rep in zip(n4, (6, 3, 2)):
    e, Cn = chain(n, 3., 2.)
    T4.append(best(lambda: pair_sum(Cn, e, n // 2, 0.3), rep))
    if n == n4[0]:
        assert abs(pair_sum(Cn, e, n // 2, 0.3) - pol(Cn, e, n // 2, 0.3)).max() < 1e-12
Tp = best(lambda: pol(Cn, e, n4[-1] // 2, 0.3), 6)
for n, rep in zip(n3, (6, 3, 2)):
    e, Cn = chain(n, 3., 2.); vn = ohno(n)
    T3.append(best(lambda: full_point(Cn, e, n // 2, vn, 0.3), rep))
s4 = np.polyfit(np.log(n4), np.log(T4), 1)[0]; s3 = np.polyfit(np.log(n3), np.log(T3), 1)[0]
# wide windows: wall times vary from run to run, and slopes at these sizes need not equal 4 and 3
assert 3.1 < s4 < 4.7 and 2.2 < s3 < 3.5 and s4 - s3 > 0.5 and T4[-1] > 20 * Tp
print("pair sum N=%d,%d,%d: " % n4 + " ".join(f"{s:.4f}" for s in T4) + f" s, exponent {s4:.2f}")
print("G,P,Dyson,Sigma N=%d,%d,%d: " % n3 + " ".join(f"{s:.4f}" for s in T3) + f" s, exponent {s3:.2f}")
print(f"N={n4[-1]}: product form {Tp:.5f} s, measured speed-up {T4[-1]/Tp:.0f}, count ratio N/4={n4[-1]/4:.0f}")
Nb, k = 1000, 20
opq = k * Nb ** 2 * (Nb // 2) ** 2; opc = k * Nb ** 3 + k * Nb ** 2 + k * k * Nb ** 2
print(f"multiply-adds for P, N={Nb}, {k} points: pair {opq:.2e}, space-time {opc:.2e}, ratio {opq/opc:.0f}")
print(f"storage of P(tau), N={Nb}, {k} points: {8*k*Nb**2/1e6:.0f} MB")
print("all assertions hold")
```

It prints:

```
Fock test tau=0.4 1/eV: |dG|=6.7e-16 |dP|=3.7e-16 wrong index order 7.08e-02
Fock test omega=1.3 eV: |dP(iw)|=5.0e-14 1/eV
Chebyshev degree 4: max error 6.79e-05, bound 7.18e-04 (rho=5.8284)
Chebyshev degree 8: max error 4.48e-08, bound 6.22e-07 (rho=5.8284)
R=10 tol=1e-08: N_tau=16, rank bound 60, transform error 2.3e-08
R=100 tol=1e-08: N_tau=25, rank bound 96, transform error 9.5e-09
R=1000 tol=1e-08: N_tau=33, rank bound 132, transform error 3.4e-09
R=10000 tol=1e-08: N_tau=41, rank bound 180, transform error 3.5e-09
tight-binding gapped 3/2 eV N=40: R=4.73, N_tau=13
tight-binding gapped 3/2 eV N=160: R=4.98, N_tau=14
tight-binding gapped 3/2 eV N=640: R=5.00, N_tau=14
tight-binding uniform 3/3 eV N=40: R=26.03, N_tau=20
tight-binding uniform 3/3 eV N=160: R=102.48, N_tau=26
tight-binding uniform 3/3 eV N=640: R=408.07, N_tau=30
model: N=24, t1=3.0 t2=2.0 t3=0.5 U=10.0 eV, spacing 1.5 A, e^2=14.3996 eV A
HF: HOMO -2.9103 LUMO 4.7957 gap 7.7060 mu 0.9427 eV
D_max 17.5304 eV, max|xi| 10.7022 eV, lambda_max(vM) 24.183 eV^2, pairs 144
RPA Om_min 7.8874 Om_max 17.8356 bound 20.1009 eV, R=3.997
tol=1e-03: N_tau=5 N_omega=5 max QP error 2.9e-04 eV
tol=1e-05: N_tau=8 N_omega=7 max QP error 4.8e-07 eV
tol=1e-07: N_tau=11 N_omega=10 max QP error 1.8e-09 eV
tol=1e-11: N_tau=17 N_omega=15 max QP error 4.2e-13 eV
tau range 3.25e-05..2.946 1/eV, omega range 0.077..924 eV
static P(12,12): space-time -0.078555, finite difference -0.078555 1/eV
max errors: P(0) 2.4e-11, P(iw) 1.4e-14 1/eV; Wc(iw) 2.8e-13 eV; Wc(tau) 7.0e-12 eV^2
Sigma_HOMO(5i eV) = -0.02971 -0.12500i eV; max error over states 1.9e-13 eV
HOMO: Sigma_c +0.08244 eV, Z 0.9683, QP -2.82790 eV, pole sum -2.82790 eV
LUMO: Sigma_c -0.11888 eV, Z 0.9668, QP 4.67678 eV, pole sum 4.67678 eV
G0W0 gap 7.50467 eV = 0.275792 hartree; change from HF -0.20132 eV
rotated basis: relative error of the elementwise product 0.71
pair sum N=140,220,340: 0.0075 0.0415 0.2047 s, exponent 3.73
G,P,Dyson,Sigma N=250,500,1000: 0.0066 0.0464 0.2436 s, exponent 2.60
N=340: product form 0.00240 s, measured speed-up 85, count ratio N/4=85
multiply-adds for P, N=1000, 20 points: pair 5.00e+12, space-time 2.04e+10, ratio 245
storage of P(tau), N=1000, 20 points: 160 MB
all assertions hold
```
